# How the Molybdate–Heptamolybdate Boundary Moves with Total Molybdenum

A predominance diagram for molybdenum is calculated at one total concentration. Before using it for a bath ten times more dilute, one must decide whether the line between molybdate and heptamolybdate may stay where it is. It may not: in an ideal solution where neither ion is appreciably protonated, the line lies 0.75 pH units lower after a tenfold dilution. At a pH where half of the molybdenum was condensed before, most of it is then monomeric.

The reaction is

$$7\,\mathrm{MoO_4^{2-}}+8\,\mathrm{H^+}\rightleftharpoons \mathrm{Mo_7O_{24}^{6-}}+4\,\mathrm{H_2O}.$$

Both sides contain seven Mo, 28 O and eight H, and both carry the charge $-6$. Molybdenum has oxidation state $+6$ throughout, so no electrons are exchanged. In a Pourbaix diagram the boundary is therefore vertical, with a position that depends on pH and on the amount of molybdenum, but not on the electrode potential.

Let $m$ and $n$ be the concentrations of molybdate and heptamolybdate, and $C$ the total concentration of molybdenum atoms. All concentrations are divided by the standard value 1 mol/L, so that their logarithms are defined. Suppose first that these two ions hold all the molybdenum, that the solution is ideal and that the activity of water is one. Atom conservation gives

$$C=m+7n.$$

Write $h$ for the hydrogen-ion activity, $\mathrm{pH}=-\log h$, with $\log$ the decimal logarithm. At fixed pH the surroundings act as a reservoir of hydrogen ions. Apart from a constant, the free energy per litre to be minimised, divided by $RT$, is

$$\Phi=m(\ln m-1)+n(\ln n-1-\ln K-8\ln h).$$

The form $c(\ln c-1)$ has the derivative $\ln c$, which is the ideal concentration term of a chemical potential. The term $-\ln K$ is the standard free energy of reaction divided by $RT$, and $-8\ln h$ accounts for the eight hydrogen ions taken from the reservoir. Since $m=C-7n$, we have $dm/dn=-7$ and

$$\frac{d\Phi}{dn}=-7\ln m+\ln n-\ln K-8\ln h,\qquad \frac{d^2\Phi}{dn^2}=\frac{49}{m}+\frac1n>0.$$

The positive second derivative makes the stationary point a unique minimum. Setting the first derivative to zero gives the law of mass action,

$$n=K\,m^7h^8.$$

Now let $f$ be the fraction of molybdenum atoms held in heptamolybdate. Each such ion holds seven atoms, so

$$m=(1-f)C,\qquad n=\frac{fC}{7}.$$

Substitution into the law of mass action gives

$$\frac{fC}{7}=K(1-f)^7C^7h^8 .$$

Dividing by $h^8$ and by $fC/7$ isolates the acidity:

$$h^{-8}=K\,C^6\,\frac{7(1-f)^7}{f}.$$

Since $\log h^{-8}=8\,\mathrm{pH}$,

$$8\,\mathrm{pH}=\log K+6\log C+\log\frac{7(1-f)^7}{f}.\tag{1}$$

Equal atom populations mean $f=1/2$. The last argument is then $7(1/2)^7/(1/2)=7/64$, and

$$\boxed{\mathrm{pH}_{1/2}=\frac{\log K+6\log C-\log(64/7)}{8}},\qquad \frac{d\,\mathrm{pH}_{1/2}}{d\log C}=\frac68=0.75.\tag{2}$$

The derivative is taken at constant $K$. The numerator 6 is seven monomers consumed less one polymer formed. If $C$ rises tenfold at fixed $f$, the ratio $n/m^7$ falls by a factor $10^6$. Mass action then requires $h^8$ to fall by the same factor, hence $h$ by $10^{0.75}$. A more concentrated solution needs less acidity for the same degree of condensation.

Equation (2) describes where a boundary lies. It does not say that dissolving more molybdate raises the pH of a given solution, which is a question of charge balance and of the acid present.

For numbers, take a sodium molybdate solution with $C=0.1$ mol/L at 25 °C and the rough, rounded value $\log K=53$. At half conversion the monomer concentration is 0.050 mol/L and the heptamer concentration is $0.1/14=0.00714$ mol/L. With $\log(64/7)=0.961$,

$$\mathrm{pH}_{1/2}=\frac{53-6-0.961}{8}=5.755.$$

The third decimal serves to compare cases within the model. An error of one unit in $\log K$ would move the line by $1/8$ of a pH unit, without changing its slope. Direct numerical minimisation of $\Phi$ at 1, 0.1, 0.01 and 0.001 mol/L places the boundary at pH 6.505, 5.755, 5.005 and 4.255, in agreement with equation (2).

The choice of equal atoms, rather than equal numbers of ions, affects the intercept. Equal ion numbers require $m=n$, or $1-f=f/7$, so $f=7/8$. The last argument in equation (1) becomes

$$\frac{7(1/8)^7}{7/8}=8^{-6},$$

and the condition is $8\,\mathrm{pH}=\log K+6\log(C/8)$. At 0.1 mol/L this gives pH 5.198, more than half a unit below the equal-atom boundary. The slope is still 0.75, because equation (1) has the same coefficient of $\log C$ for every fixed $f$. A diagram must therefore state which convention its lines follow.

The same equation shows how sharp the boundary is. Differentiating at fixed $C$ gives

$$8\ln10\;d\,\mathrm{pH}=-\left(\frac{7}{1-f}+\frac1f\right)df=-\frac{1+6f}{f(1-f)}\,df,$$

so that

$$\frac{df}{d\,\mathrm{pH}}=-\frac{8\ln10\,f(1-f)}{1+6f}.$$

At $f=1/2$ this is $-(\ln10)/2=-1.151$ per pH unit. The width between 10 and 90 percent condensation follows by subtracting equation (1) at the two fractions:

$$8\,\Delta\mathrm{pH}=\log\frac{0.9^7}{0.1}-\log\frac{0.1^7}{0.9}=7\log9+\log9=8\log9.$$

Thus $\Delta\mathrm{pH}=\log9=0.954$ at any concentration, as long as these two ions hold all the molybdenum. With the protonated forms introduced below, the width grows on dilution, to about 0.98 at 0.01 mol/L and 1.13 at 0.003 mol/L. At 0.1 mol/L the interval runs from pH 6.066 to pH 5.111. After dilution to 0.01 mol/L its upper end has moved down by 0.75 to about pH 5.32. A solution held at pH 5.755 lies well above that end. By equation (1) it would have only about 0.006 percent of its molybdenum in heptamolybdate, where it had 50 percent before.

The counting extends to a polymer made from $p$ monomers and $q$ hydrogen ions. At equal atom populations the monomer concentration is $C/2$ and the polymer concentration is $C/(2p)$. With $K_{p,q}$ the corresponding constant,

$$\frac{C}{2p}=K_{p,q}\left(\frac C2\right)^p h^q.$$

Dividing by $h^q$ and by $C/(2p)$, then taking logarithms, gives

$$q\,\mathrm{pH}_{1/2}=\log K_{p,q}+(p-1)\log\frac C2+\log p,\qquad
\frac{d\,\mathrm{pH}_{1/2}}{d\log C}=\frac{p-1}{q}.$$

For $p=1$, simple protonation, the boundary does not move with concentration. For octamolybdate, $\mathrm{Mo_8O_{26}^{4-}}$, $p=8$ and $q=12$, so the slope is $7/12=0.583$. With the rough value $\log K_{8,12}=71$, its two-species boundary at 0.1 mol/L would lie at pH 5.233. That figure leaves heptamolybdate out altogether, so it is a check of the counting and not a line to draw in the full diagram.

The first real limit of equation (2) is protonation of the two ions. Let $P_1$ be the total concentration of the monomer family, $\mathrm{MoO_4^{2-}}$, $\mathrm{HMoO_4^-}$ and $\mathrm{H_2MoO_4}$, divided by that of $\mathrm{MoO_4^{2-}}$. Let $P_7$ be the same ratio for heptamolybdate with zero, one or two added hydrogen ions. Rough stepwise protonation constants, with logarithms 3.6 and 3.7 for the monomer and 4.5 and 3.5 for the heptamer, give

$$P_1=1+10^{3.6}h+10^{7.3}h^2,\qquad P_7=1+10^{4.5}h+10^{8.0}h^2.$$

Equal atom populations of the two families now require $mP_1=C/2$ and $nP_7=C/14$. Mass action still connects the unprotonated ions, so

$$\frac{C}{14P_7}=K\left(\frac{C}{2P_1}\right)^7h^8,$$

and the same rearrangement as before yields

$$8\,\mathrm{pH}=\log K+6\log C-\log\frac{64}{7}+\log P_7-7\log P_1.\tag{3}$$

In each sum, a term with $j$ added hydrogen ions varies as $h^j$. The derivative $d\log P/d\log h$ is therefore the mean number of added hydrogen ions, called $n_1$ for the monomer family and $n_7$ for the heptamer family. Because $\log h=-\mathrm{pH}$, we have $d\log P_i/d\,\mathrm{pH}=-n_i$. Differentiating equation (3) along the boundary and collecting the pH terms on the left gives

$$(8+n_7-7n_1)\,d\,\mathrm{pH}=6\,d\log C,\qquad
\frac{d\,\mathrm{pH}}{d\log C}=\frac{6}{8+n_7-7n_1}.\tag{4}$$

The denominator is the number of hydrogen ions consumed when seven average monomers become one average heptamer. Protons already on the monomers need not be supplied again, while those added to the heptamer must be.

At 0.1 mol/L, $n_1=0.0071$ and $n_7=0.0532$. The two corrections, $-0.050$ and $+0.053$, nearly cancel, and the slope remains 0.750. At 0.001 mol/L the boundary lies at pH 4.215, with $n_1=0.2968$ and $n_7=0.8094$. The denominator is then $8+0.809-2.078=6.73$, and the local slope rises to 0.891.

At still lower concentration the denominator reaches zero. Equation (4) read the other way, $d\log C/d\,\mathrm{pH}=(8+n_7-7n_1)/6$, shows what this means. At high pH both mean numbers vanish and the derivative is positive. At low pH both approach two in this model, and the derivative tends to $(8+2-14)/6<0$. Along the boundary, $C$ therefore has a minimum. It lies at about $3.2\times10^{-4}$ mol/L and pH 3.4. Above it the boundary has a second, acidic branch with negative slope; at 0.001 mol/L this model crosses half conversion at pH 2.29 as well as at pH 4.215. A scan from pH 1.5 to 7 at 0.9 times this concentration finds a largest heptamer share of 0.459. At 1.1 times it, the largest share is 0.535. Below the minimum no choice of pH puts half of the atoms in the heptamer family, and a line continued with slope 0.75 would describe a boundary that this model does not have.

Octamolybdate, left out of these family balances, can be sized by inserting the resulting monomer concentration into its mass-action law. Its estimated atom share is about $3\times10^{-7}$ at the 0.1 mol/L boundary, but about 1 percent at the minimum. The location of the minimum is thus less secure than the boundary at 0.1 mol/L, and it depends strongly on the rough protonation constants. Monomer logarithms of 3.8 and 3.9 raise the minimum to about $6.5\times10^{-4}$ mol/L, and 4.2 and 4.0 raise it to about $1.8\times10^{-3}$ mol/L, so only its order of magnitude is meaningful.

The second limit is the assumption of ideality. If inert salt holds the total ionic strength constant, with the molybdate contributing only a small part of it, the activity coefficients are nearly constant. They can be absorbed into a conditional $K$, which changes the intercept but not the slope. Without that background, the ionic strength changes with $C$. Let $\gamma_1$ and $\gamma_7$ be the activity coefficients of molybdate and heptamolybdate. Replacing $m$ by $\gamma_1m$ and $n$ by $\gamma_7n$ in the law of mass action adds $7\log\gamma_1-\log\gamma_7$ to the right side of equation (2) before division by 8. The Davies estimate for an ion of charge $z$ is

$$\log\gamma_z=-Az^2g(I),\qquad g(I)=\frac{\sqrt I}{1+\sqrt I}-0.3I,$$

where $I$ is the ionic strength divided by 1 mol/L, like the other concentrations, and $A=0.511$ is the numerical value of the Debye-Hückel constant in (L/mol)$^{1/2}$ for water at 25 °C. The shift of the boundary is

$$\delta\,\mathrm{pH}=\frac{-7(4)+36}{8}\,A\,g(I)=A\,g(I).$$

To find $I$, suppose sodium molybdate is acidified with a strong monobasic acid. Half conversion forms $C/14$ of heptamer and consumes $8C/14=4C/7$ of acid, which is 0.057 mol/L in the example. The acid leaves an equal concentration of singly charged anions. Sodium contributes $2C$. Neglecting protonated molybdate ions and free $\mathrm{H^+}$ and $\mathrm{OH^-}$,

$$I=\frac12\left[2C+4\,\frac C2+36\,\frac C{14}+\frac{4C}{7}\right]=\frac{25C}{7}.$$

For 0.1 mol/L molybdenum, $I=0.357$ mol/L and the boundary moves up by 0.136, to pH 5.891. For 0.01 mol/L the shift is 0.076. The rise over this decade is therefore 0.811 instead of 0.750. Here $K$ is held at the same value and taken to apply at zero ionic strength, which isolates the effect of the activity coefficients. The shift $A\,g(I)$ equals $-\log\gamma$ for a singly charged ion such as $\mathrm{H^+}$, because the squared charges of the whole reaction cancel, $36-7(4)-8(1)=0$. On the scale of hydrogen-ion concentration, $-\log[\mathrm{H^+}]$, the Davies boundary therefore stays at 5.755 and the slope at 0.750; the shift appears only on the activity scale. For an ion of charge $-6$ the Davies equation gives no more than an estimate of size, and it omits specific association with sodium.

Temperature acts through $K$. With a constant reaction enthalpy $\Delta H$, integration of the van 't Hoff equation $d\ln K/dT=\Delta H/(RT^2)$ from $T_1$ to $T_2$ gives

$$\Delta\log K=\frac{\Delta H}{R\ln10}\left(\frac1{T_1}-\frac1{T_2}\right).$$

The rough value $\Delta H=-230$ kJ/mol and heating from 298.15 to 323.15 K give $\Delta\log K=-3.117$. Condensation releases heat, so heating opposes it. The ideal boundary at 0.1 mol/L moves by $-3.117/8=-0.390$, to pH 5.365. At the new fixed temperature $K$ is again independent of $C$, and the slope is again 0.75.

Molybdate is an ingredient of molybdenum alloy plating baths and of some conversion-coating baths, and 0.1 mol/L serves here as an example. At that concentration, heating to 50 °C moves the calculated line down by about 0.4 pH units, and the Davies estimate moves it up by about 0.14 on the activity pH scale, if $K$ is taken to apply at zero ionic strength. With the constants used here, protonation moves it by less than 0.001, because its effects on the two ions, each about 0.003 in size, nearly cancel. The cancellation depends on those rough constants; changing the two first protonation logarithms by 0.3 in opposite directions gives a shift of about 0.004. Plating baths often also contain a complexing agent such as citrate, which binds molybdate and breaks the assumption that two families hold all the molybdenum. Its effect has not been calculated here, and such a bath needs the complexes in its mass balance before any boundary is drawn. For an uncomplexed solution at constant ionic strength and fixed temperature, well above the low-concentration limit, the line can be moved by about 0.75 pH units per decade. With the constants used here this holds down to about 0.01 mol/L, and the next decade gives 0.79. With monomer logarithms of 4.2 and 4.0, the decade from 0.1 to 0.01 mol/L already gives 0.79. The numerical output below lists the main values.

## Values computed for the example and the checks

```
log10 K, heptamolybdate (rough input): 53.0
log10 K, octamolybdate (rough input): 71.0
log10 monomer protonation steps (rough input): 3.6 3.7
log10 heptamer protonation steps (rough input): 4.5 3.5
Example total Mo: 0.100 mol/L
Monomer at half conversion: 0.05000 mol/L
Heptamer at half conversion: 0.00714 mol/L
log10(64/7): 0.9611
Ideal boundary at 1 mol/L Mo: pH 6.505
Ideal boundary at 0.1 mol/L Mo: pH 5.755
Ideal boundary at 0.01 mol/L Mo: pH 5.005
Ideal boundary at 0.001 mol/L Mo: pH 4.255
Ideal slope: 0.7500 pH per decade
Octamolybdate two-species slope: 0.5833 pH per decade
Octamolybdate two-species boundary, 0.1 mol/L: pH 5.233
Equal ion numbers, 0.1 mol/L Mo: pH 5.198
10 percent heptamer atoms, 0.1 mol/L Mo: pH 6.066
90 percent heptamer atoms, 0.1 mol/L Mo: pH 5.111
Width from 10 to 90 percent: 0.9542 pH
df/dpH at half conversion: -1.151 per pH
With protonation, 1 mol/L: pH 6.505, n1 0.0012, n7 0.0098, slope 0.750
With protonation, 0.1 mol/L: pH 5.755, n1 0.0071, n7 0.0532, slope 0.750
With protonation, 0.01 mol/L: pH 5.005, n1 0.0416, n7 0.2513, slope 0.754
With protonation, 0.001 mol/L: pH 4.215, n1 0.2968, n7 0.8094, slope 0.891
Lowest total Mo for half heptamer: 3.171e-04 mol/L
pH at that limit: 3.415
n1 and n7 at that limit: 1.356, 1.494
Largest heptamer share at 0.9 of limit: 0.459
Largest heptamer share at 1.1 of limit: 0.535
Estimated octamer atom share, 0.1 mol/L: 2.56e-07
Estimated octamer atom share at limit: 1.29e-02
Acid for half conversion, 0.1 mol/L Mo: 0.0571 mol/L
Water relative permittivity (input): 78.4
Debye-Hueckel A at 25 C: 0.5106 (L/mol)^0.5
Davies, 0.1 mol/L Mo: I 0.3571 mol/L, pH 5.891, shift 0.136
Davies, 0.01 mol/L Mo: I 0.0357 mol/L, pH 5.081, shift 0.076
Davies rise from 0.01 to 0.1 mol/L: 0.811 pH
Reaction enthalpy (rough input): -230 kJ/mol
Temperatures compared: 298.15 and 323.15 K
Change of log10 K on heating: -3.117
Ideal boundary after heating, 0.1 mol/L: pH 5.365
Boundary shift on heating: -0.390 pH
Slope after heating: 0.7500 pH per decade
```
